# Why the diffuse mismatch model resists heat flow between identical solids: a numerical check

```python
"""
Result under test: a plane that erases all memory of a phonon's origin transmits
t12 = N2/(N1+N2), hence t = 1/2 between identical, equally oriented solids.
Its boundary resistance is then not zero:
    from incoming-phonon temperatures  R_in  = 1/(t G0)
    from local temperatures            R_loc = (1-t)/(t G0)
N1, N2: phonon channels per area; G0: one-way conductance at t = 1 (W/m^2/K).
Example: rough InP-like acoustic branches at 300 K, sine dispersion, spherical zone.
"""
import numpy as np
from scipy.constants import hbar, k as kB
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.optimize import brentq

# ---------------- rough typical inputs for InP ----------------
temperature = 300.0              # K
lattice_constant = 0.587e-9      # m
speed_L, speed_T = 5000.0, 2800.0  # m/s, rough direction averages
density = 4800.0                 # kg/m^3
c11, c12, c44 = 100e9, 56e9, 46e9  # Pa
bulk_conductivity = 70.0         # W/m/K
heat_flux = 1.0e8                # W/m^2 = 10 kW/cm^2
real_TA_top = 2.0e12             # Hz, rough zone-edge transverse frequency
optical_low, optical_width = 9.2e12, 0.5e12  # Hz, rough optical band
k_zone = (6 * np.pi**2 * 4 / lattice_constant**3) ** (1 / 3)
top_L = 2 * speed_L * k_zone / np.pi   # rad/s
top_T = 2 * speed_T * k_zone / np.pi

# ---------------- scattering matrices: balance and memory loss ----------------
rng = np.random.default_rng(7)


def transmissions(S, n1):
    """Mean transmission per incoming channel, from side 1 and from side 2."""
    n2 = len(S) - n1
    t12 = np.sum(abs(S[n1:, :n1]) ** 2) / n1
    t21 = np.sum(abs(S[:n1, n1:]) ** 2) / n2
    return t12, t21


def scrambled_mean(n1, n2, samples=200):
    """Average over random unitary scattering matrices."""
    total = np.zeros(2)
    n = n1 + n2
    for _ in range(samples):
        Z = rng.normal(size=(n, n)) + 1j * rng.normal(size=(n, n))
        pair = transmissions(np.linalg.qr(Z)[0], n1)
        assert abs(n1 * pair[0] - n2 * pair[1]) < 1e-9
        total += pair
    return total / samples


t_equal = scrambled_mean(40, 40)
t_unequal = scrambled_mean(30, 60)
assert np.allclose(t_equal, 0.5, atol=0.003)
assert np.allclose(t_unequal, [2 / 3, 1 / 3], atol=0.003)

# a nearly transparent plane obeys the same balance but is far from one half
Z = rng.normal(size=(80, 80)) + 1j * rng.normal(size=(80, 80))
H = (Z + Z.conj().T) / (2 * np.sqrt(80))
transparent = np.kron(np.array([[0, 1], [1, 0]]), np.eye(40))
t_weak = transmissions(expm(0.3j * H) @ transparent, 40)
assert abs(t_weak[0] - t_weak[1]) < 1e-9 and t_weak[0] > 0.8


# ---------------- one-way conductance ----------------
def mode_heat(omega, T):
    """Derivative of the mode energy with respect to temperature, J/K."""
    half = hbar * omega / (2 * kB * T)
    return kB * (half / np.sinh(half)) ** 2


def branch_conductance(width, offset=0.0, k_limit=None):
    """Frequency integral of channels times heat, for one branch."""
    k_limit = k_zone if k_limit is None else k_limit
    upper = np.sin(np.pi * k_limit / (2 * k_zone))

    def integrand(s):
        wave_number = 2 * k_zone / np.pi * np.arcsin(s)
        return wave_number**2 * mode_heat(offset + width * s, temperature)

    return width * quad(integrand, 0, upper, limit=200)[0] / (8 * np.pi**2)


def acoustic_conductance(k_limit=None):
    return (branch_conductance(top_L, k_limit=k_limit)
            + 2 * branch_conductance(top_T, k_limit=k_limit))


G0 = acoustic_conductance()


def cartesian_modes(n):
    """Modes of one octant of the zone: frequency, normal speed, weight."""
    h = k_zone / n
    g = (np.arange(n) + 0.5) * h
    kx, ky, kz = np.meshgrid(g, g, g, indexing="ij")
    kk = np.sqrt(kx**2 + ky**2 + kz**2)
    inside = kk < k_zone
    kx, kk = kx[inside], kk[inside]
    phase = np.pi * kk / (2 * k_zone)
    omega, normal_speed, weight = [], [], []
    for speed, top, count in ((speed_L, top_L, 1), (speed_T, top_T, 2)):
        omega.append(top * np.sin(phase))
        normal_speed.append(speed * np.cos(phase) * kx / kk)
        weight.append(np.full(len(kk), count * 4 * h**3 / (2 * np.pi) ** 3))
    return [np.concatenate(a) for a in (omega, normal_speed, weight)]


mesh_G = []
for n in (40, 80):
    om, vn, wt = cartesian_modes(n)
    mesh_G.append(np.sum(wt * vn * mode_heat(om, temperature)))
assert abs(mesh_G[1] / G0 - 1) < 3e-3

# ---------------- local temperatures from Bose occupations ----------------
om, vn, wt = cartesian_modes(40)


def mode_energy(T):
    return hbar * om / np.expm1(hbar * om / (kB * T))


def local_resistance(t, T1=301.0, T2=299.0):
    """Solve for the temperatures holding the local energy on each side."""
    e1, e2 = mode_energy(T1), mode_energy(T2)
    out1 = (1 - t) * e1 + t * e2
    out2 = (1 - t) * e2 + t * e1
    local = []
    for incoming, outgoing in ((e1, out1), (e2, out2)):
        stored = np.sum(wt * (incoming + outgoing))
        local.append(brentq(
            lambda T: 2 * np.sum(wt * mode_energy(T)) / stored - 1, 250, 350))
    flux = np.sum(wt * vn * (e1 - out1))
    return (local[0] - local[1]) / flux


R_loc_direct = {t: local_resistance(t) for t in (0.5, 0.75, 1.0)}
for t, value in R_loc_direct.items():
    assert abs(value * G0 - (1 - t) / t) < 5e-3


# ---------------- planes in series, incoherent bounces ----------------
def series_transmission(t, planes):
    """Solve forward and backward fluxes in all gaps between the planes."""
    size = 2 * (planes + 1)
    A, b = np.zeros((size, size)), np.zeros(size)
    F, B = (lambda i: i), (lambda i: planes + 1 + i)
    A[0, F(0)], b[0] = 1, 1
    A[1, B(planes)] = 1
    for i in range(1, planes + 1):
        A[2 * i, [F(i), F(i - 1), B(i)]] = [1, -t, -(1 - t)]
        A[2 * i + 1, [B(i - 1), F(i - 1), B(i)]] = [1, -(1 - t), -t]
    return np.linalg.solve(A, b)[F(planes)]


for t in (0.5, 0.8):
    for planes in (2, 3, 5):
        ts = series_transmission(t, planes)
        assert abs((1 - ts) / ts - planes * (1 - t) / t) < 1e-10
t_two, t_three = series_transmission(0.5, 2), series_transmission(0.5, 3)
assert abs(1 / t_two - 2 / 0.5) > 0.5   # 1/t itself does not add


# ---------------- plane inside a scattering solid ----------------
def kinetic_step(scrambled, n):
    """Extrapolated temperature step over (mean free path x gradient).
    Gray, isotropic bulk scattering; a fraction 'scrambled' loses its memory
    at the plane, the rest passes undisturbed."""
    x, w = np.polynomial.legendre.leggauss(n)
    mu_half, w_half = (x + 1) / 2, w / 2
    mu = np.concatenate([mu_half, -mu_half])
    weight = np.concatenate([w_half, w_half])
    A = (np.eye(2 * n) - 0.5 * np.outer(np.ones(2 * n), weight)) / mu[:, None]
    rate, vec = np.linalg.eig(A)
    right = vec[:, rate.real > 0.5].real
    left = vec[:, rate.real < -0.5].real
    assert right.shape[1] == left.shape[1] == n - 1
    zero = np.zeros((2 * n, n - 1))
    one = np.ones((2 * n, 1))
    L = np.hstack([left, zero, -0.5 * one, -mu[:, None]])
    R = np.hstack([zero, right, 0.5 * one, -mu[:, None]])
    flux_weight = 2 * mu_half * w_half
    mean_in = 0.5 * (flux_weight @ L[:n] + flux_weight @ R[n:])
    to_right = R[:n] - (1 - scrambled) * L[:n] - scrambled * mean_in
    to_left = L[n:] - (1 - scrambled) * R[n:] - scrambled * mean_in
    M = np.vstack([to_right, to_left])
    solution = np.linalg.lstsq(M[:, :-1], -M[:, -1], rcond=None)[0]
    assert np.max(abs(M[:, :-1] @ solution + M[:, -1])) < 1e-7
    return solution[-1]


step_full = kinetic_step(1.0, 24)
step_shift = step_full - kinetic_step(1.0, 12)
step_half = kinetic_step(0.5, 24)
step_none = kinetic_step(0.0, 24)
# black-wall extrapolation length from its known closed integral
wall = 6 / np.pi**2 + quad(
    lambda f: 3 / f**2 - 1 / (1 - f / np.tan(f)), 0, np.pi / 2)[0] / np.pi
assert abs(step_full - 2 * wall) < 2e-3
assert abs(step_none) < 1e-8
# flux matching ignores angular structure near the plane: error near ten percent
t_half = 1 - 0.5 / 2
assert abs(step_half / (4 / 3 * (1 - t_half) / t_half) - 1) < 0.13
assert abs(step_full / (4 / 3) - 1) < 0.13


# ---------------- elastic anisotropy: channels by orientation ----------------
def projected_slowness(C11, C12, C44, normals, n):
    """Projected area of the slowness surface (s^2/m^2) for each normal."""
    d = np.eye(3)
    C = (C12 * np.einsum("ij,kl->ijkl", d, d)
         + C44 * (np.einsum("ik,jl->ijkl", d, d)
                  + np.einsum("il,jk->ijkl", d, d)))
    for i in range(3):
        C[i, i, i, i] += C11 - C12 - 2 * C44
    z, wz = np.polynomial.legendre.leggauss(n)
    phi = (np.arange(2 * n) + 0.37) * np.pi / n
    Zg, Pg = np.meshgrid(z, phi, indexing="ij")
    s = np.sqrt(1 - Zg**2)
    q = np.stack([s * np.cos(Pg), s * np.sin(Pg), Zg], -1).reshape(-1, 3)
    solid_angle = np.repeat(wz * np.pi / n, 2 * n)
    Cq = np.einsum("ijkl,pl->pijk", C, q)
    value, e = np.linalg.eigh(np.einsum("pijk,pj->pik", Cq, q) / density)
    c = np.sqrt(value)
    group = np.einsum("pijk,pib,pkb->pbj", Cq, e, e) / (density * c[:, :, None])
    areas = []
    for normal in normals:
        u = np.array(normal) / np.linalg.norm(normal)
        areas.append(0.5 * np.sum(solid_angle[:, None] * abs(group @ u) / c**3))
    return np.array(areas)


axes = [(1, 0, 0), (1, 1, 0), (1, 1, 1)]
isotropic_area = np.pi * (speed_L**-2 + 2 * speed_T**-2)
iso11, iso44 = density * speed_L**2, density * speed_T**2
check = projected_slowness(iso11, iso11 - 2 * iso44, iso44, axes, 60)
assert np.allclose(check / isotropic_area, 1, atol=3e-3)
area_coarse = projected_slowness(c11, c12, c44, axes, 50)
area = projected_slowness(c11, c12, c44, axes, 100)
area_shift = np.max(abs(area / area_coarse - 1))
assert area_shift < 5e-3
t_100_110 = area[1] / (area[0] + area[1])
t_100_111 = area[2] / (area[0] + area[2])

# ---------------- example and neglected effects ----------------
R_unit = 1e9 / G0                       # m^2 K/GW
t_dmm = 0.5
R_in = R_unit / t_dmm
R_loc = R_unit * (1 - t_dmm) / t_dmm
step_K = heat_flux * R_loc * 1e-9
length_nm = bulk_conductivity * R_loc   # W/m/K * 1e-9 m^2K/W = 1e-9 m
mean_free_path_nm = 0.75 * bulk_conductivity / G0 * 1e9
# The whole sine branch is rescaled, so the transverse sound speed also falls,
# to about 1.9 km/s. A branch that keeps 2.8 km/s and levels off at 2 THz lowers
# G0 by more, roughly 25 to 42 % depending on its shape.
G_flat_TA = (branch_conductance(top_L)
             + 2 * branch_conductance(2 * np.pi * real_TA_top))
# Sine-shaped optical branches; branches of the same width that are flat at the
# zone centre and edge would add about 18 %.
G_optical = 3 * branch_conductance(2 * np.pi * optical_width,
                                   2 * np.pi * optical_low)
long_share = acoustic_conductance(2 * np.pi / 2e-9) / G0
k_median = brentq(lambda q: acoustic_conductance(q) / G0 - 0.5,
                  0.05 * k_zone, 0.999 * k_zone)


def show(label, value, unit="", digits=4):
    print(f"{label}: {value:.{digits}g} {unit}".rstrip())


print("-- inputs (rough InP-like values)")
show("temperature", temperature, "K")
show("lattice constant", lattice_constant * 1e9, "nm")
show("longitudinal speed", speed_L / 1e3, "km/s")
show("transverse speed", speed_T / 1e3, "km/s")
show("density", density / 1e3, "g/cm^3")
print(f"c11, c12, c44: {c11/1e9:.0f}, {c12/1e9:.0f}, {c44/1e9:.0f} GPa")
show("bulk thermal conductivity", bulk_conductivity, "W/(m K)")
show("heat flux", heat_flux / 1e7, "kW/cm^2")
show("zone radius", k_zone * 1e-9, "1/nm")
show("top longitudinal frequency", top_L / (2e12 * np.pi), "THz")
show("top transverse frequency", top_T / (2e12 * np.pi), "THz")
print("-- transmission from scattering matrices")
print(f"random, 40|40 channels: t12 {t_equal[0]:.4f}, t21 {t_equal[1]:.4f}")
print(f"random, 30|60 channels: t12 {t_unequal[0]:.4f}, t21 {t_unequal[1]:.4f}")
print(f"weakly disturbed, 40|40: t12 {t_weak[0]:.4f}, t21 {t_weak[1]:.4f}")
print("-- conductance and resistance")
show("one-way conductance G0", G0 / 1e6, "MW/(m^2 K)")
show("G0 from k mesh 80", mesh_G[1] / 1e6, "MW/(m^2 K)")
show("k mesh shift 40 to 80", 100 * (mesh_G[1] / mesh_G[0] - 1), "%", 2)
show("no plane, incoming temperatures", R_unit, "m^2 K/GW")
show("no plane, local temperatures", abs(R_loc_direct[1.0]) * 1e9, "m^2 K/GW", 2)
show("DMM, incoming temperatures", R_in, "m^2 K/GW")
show("DMM, local temperatures", R_loc, "m^2 K/GW")
show("same, from Bose occupations", R_loc_direct[0.5] * 1e9, "m^2 K/GW")
show("same, converted", R_loc * 1e-5, "K cm^2/W")
show("temperature step at the plane", step_K, "K", 3)
show("equivalent length of InP", length_nm, "nm", 3)
show("gray mean free path", mean_free_path_nm, "nm", 3)
print(f"transmission of 2 and 3 DMM planes: {t_two:.4f}, {t_three:.4f}")
print("-- plane in a scattering solid (step / mean free path / gradient)")
show("flux matching, full scrambling", 4 / 3)
show("angular solution, full scrambling", step_full, "", 5)
show("shift, 12 to 24 directions per side", step_shift, "", 2)
show("angular solution, half scrambled", step_half)
show("angular solution, no scrambling", abs(step_none), "", 1)
print("-- size of neglected effects")
show("R change, angular structure, single mean free path", 100 * (0.75 * step_full - 1), "%", 2)
show("R, half scrambled / fully scrambled, single mean free path", step_half / step_full, "", 3)
show("G0 change, transverse top at 2 THz, sound speed lowered in proportion", 100 * (G_flat_TA / G0 - 1), "%", 2)
show("G0 change, optical phonons as sine branches", 100 * G_optical / G0, "%", 2)
show("heat share of waves over 2 nm", 100 * long_share, "%", 2)
show("median wavelength by heat", 2e9 * np.pi / k_median, "nm", 3)
print("long-wave channels / isotropic, [100] [110] [111]: "
      + " ".join(f"{a / isotropic_area:.4f}" for a in area))
show("angular mesh shift of channels", 100 * area_shift, "%", 2)
print(f"DMM t, [100] to [110]: {t_100_110:.4f}; to [111]: {t_100_111:.4f}")
print("no test failed")
```

Running it gives:

```
-- inputs (rough InP-like values)
temperature: 300 K
lattice constant: 0.587 nm
longitudinal speed: 5 km/s
transverse speed: 2.8 km/s
density: 4.8 g/cm^3
c11, c12, c44: 100, 56, 46 GPa
bulk thermal conductivity: 70 W/(m K)
heat flux: 10 kW/cm^2
zone radius: 10.54 1/nm
top longitudinal frequency: 5.34 THz
top transverse frequency: 2.99 THz
-- transmission from scattering matrices
random, 40|40 channels: t12 0.5000, t21 0.5000
random, 30|60 channels: t12 0.6671, t21 0.3335
weakly disturbed, 40|40: t12 0.9569, t21 0.9569
-- conductance and resistance
one-way conductance G0: 255.3 MW/(m^2 K)
G0 from k mesh 80: 255.3 MW/(m^2 K)
k mesh shift 40 to 80: -0.021 %
no plane, incoming temperatures: 3.917 m^2 K/GW
no plane, local temperatures: 0 m^2 K/GW
DMM, incoming temperatures: 7.833 m^2 K/GW
DMM, local temperatures: 3.917 m^2 K/GW
same, from Bose occupations: 3.916 m^2 K/GW
same, converted: 3.917e-05 K cm^2/W
temperature step at the plane: 0.392 K
equivalent length of InP: 274 nm
gray mean free path: 206 nm
transmission of 2 and 3 DMM planes: 0.3333, 0.2500
-- plane in a scattering solid (step / mean free path / gradient)
flux matching, full scrambling: 1.333
angular solution, full scrambling: 1.4209
shift, 12 to 24 directions per side: -9.6e-08
angular solution, half scrambled: 0.4871
angular solution, no scrambling: 0
-- size of neglected effects
R change, angular structure, single mean free path: 6.6 %
R, half scrambled / fully scrambled, single mean free path: 0.343
G0 change, transverse top at 2 THz, sound speed lowered in proportion: -17 %
G0 change, optical phonons as sine branches: 11 %
heat share of waves over 2 nm: 7 %
median wavelength by heat: 0.949 nm
long-wave channels / isotropic, [100] [110] [111]: 1.1004 1.1763 1.2073
angular mesh shift of channels: 0.072 %
DMM t, [100] to [110]: 0.5167; to [111]: 0.5232
no test failed
```
